# Thermal line shape of an inelastic tunnelling peak: test program

```python
# Result under test: the second derivative of the inelastic tunnelling current
# from one sharp vibration (energy w, occupation n) between normal metals is
#   I'' = (e G/kT) [chi((eV-w)/kT) - chi((eV+w)/kT)],
#   chi(x) = [(x/2) coth(x/2) - 1] / [2 sinh(x/2)^2],
# and an isolated line has full width at half maximum 5.4 kT/e.
# F(u) = integral of f(E)[1-f(E+u)] dE, f = Fermi function, G = inelastic
# conductance step. Tests use kT = e = G = 1; the example uses meV and mV.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit


def chi(x):
    x = np.asarray(x, dtype=float)
    small = np.abs(x) < 1e-2
    s = np.where(small, 1.0, x / 2)
    return np.where(small, 1 / 6 - x**2 / 60,
                    (s / np.tanh(s) - 1) / (2 * np.sinh(s)**2))


def phase_space(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(np.abs(x) < 1e-9, 1e-9, x)
    return -safe / np.expm1(-safe)


def full_width(v, y):
    """Peak position and full width at half maximum of a sampled line."""
    top = int(np.argmax(y))
    half = y[top] / 2
    left = np.where(y[:top] < half)[0][-1]
    right = top + np.where(y[top:] < half)[0][0]
    a = v[left] + (half - y[left]) * (v[left+1] - v[left]) / (y[left+1] - y[left])
    b = v[right-1] + (half - y[right-1]) * (v[right] - v[right-1]) / (y[right] - y[right-1])
    return v[top], b - a


# ---------- phase-space integral from its definition ----------
step = 0.05
energy = np.arange(-70, 70 + step / 2, step)


def phase_space_numeric(u):
    return step * np.sum(expit(-energy) * expit(energy + u))


for u in (-9.0, -2.3, 0.4, 3.1, 12.0):
    assert abs(phase_space_numeric(u) - phase_space(u)) < 1e-10


# ---------- four processes, summed numerically ----------
def current_numeric(v, w, n):
    emission = phase_space_numeric(v - w) - phase_space_numeric(-v - w)
    absorption = phase_space_numeric(v + w) - phase_space_numeric(-v + w)
    return (n + 1) * emission + n * absorption


h = 0.05
for w in (1.5, 3.0, 8.0):
    for n in (0.0, 1 / np.expm1(w), 2.7):
        for v in (0.7, 2.9, 7.5):
            closed = phase_space(v - w) - phase_space(-v - w) + 2 * n * v
            assert abs(current_numeric(v, w, n) - closed) < 1e-9
            c = [current_numeric(v + k * h, w, n) for k in (-2, -1, 0, 1, 2)]
            second = (-c[0] + 16*c[1] - 30*c[2] + 16*c[3] - c[4]) / (12 * h**2)
            assert abs(second - (chi(v - w) - chi(v + w))) < 1e-6


# ---------- line shape as overlap of two thermal edges ----------
def edge(y):
    return expit(y) * expit(-y)


def overlap(x):
    return step * np.sum(edge(energy) * edge(energy + x))


for x in (0.0, 0.8, 2.7, 6.0):
    assert abs(overlap(x) - chi(x)) < 1e-9

X = sp.symbols('x')
taylor = sp.series(X / (1 - sp.exp(-X)), X, 0, 6).removeO()
curvature = sp.expand(sp.diff(taylor, X, 2))
assert curvature.coeff(X, 0) == sp.Rational(1, 6)
assert curvature.coeff(X, 2) == -sp.Rational(1, 60)

area = step * np.sum(chi(energy))
variance = step * np.sum(energy**2 * chi(energy))
assert abs(area - 1) < 1e-6 and abs(variance - 2 * np.pi**2 / 3) < 1e-5
assert abs(chi(12.0) / (10 * np.exp(-12.0)) - 1) < 1e-3
assert np.all(np.diff(chi(np.linspace(0, 40, 4001))) < 0)

# slope of the line from the one-sided integral that fixes its sign
z = np.linspace(0, 60, 60001)
edge_slope = edge(z) * (1 - 2 * expit(z))
for x in (0.5, 2.0, 5.0):
    integrand = edge_slope * (edge(z - x) - edge(z + x))
    slope = (z[1] - z[0]) * (np.sum(integrand) - (integrand[0] + integrand[-1]) / 2)
    assert abs(slope - (overlap(x + 1e-3) - overlap(x - 1e-3)) / 2e-3) < 1e-6

# ---------- width: closed equation against the thermal-edge overlap ----------
s_half = brentq(lambda s: (s / np.tanh(s) - 1) / np.sinh(s)**2 - 1 / 6, 0.5, 3)
width_factor = 4 * s_half
width_numeric = 2 * brentq(lambda x: overlap(x) - overlap(0.0) / 2, 1, 5)
assert abs(width_factor - width_numeric) < 1e-8
assert round(width_factor, 1) == 5.4
single_edge = 4 * np.arccosh(np.sqrt(2))
single_numeric = 2 * brentq(lambda y: edge(y) - edge(0.0) / 2, 0.5, 4)
assert abs(single_edge - single_numeric) < 1e-9

print(f"peak height chi(0) = {float(chi(0)):.5f}")
print(f"area of chi = {area:.5f}")
print(f"variance of chi = {variance:.4f}")
print(f"half-height root s = {s_half:.5f}")
print(f"full width factor = {width_factor:.4f} kT/e")
print(f"width of one thermal edge = {single_edge:.4f} kT/e")

# ---------- worked example: rough inputs ----------
mode, band, neighbour = 270.0, 10.0, 155.0       # meV
thickness, barrier, mass = 2.0, 3.2, 0.5         # nm, eV, electron masses
fraction, mod_rms = 0.01, 5.0                    # step / elastic G, mV
neighbour_strength, breakdown = 10.0, 10.0       # ratio, MV/cm
mod_amp = np.sqrt(2) * mod_rms
k_mev = const.k / const.e * 1e3
print(f"mode energy = {mode:.0f} meV; band width = {band:.0f} meV")
print(f"oxide thickness = {thickness:.1f} nm; barrier = {barrier:.1f} eV")
print(f"tunnelling mass = {mass:.1f} electron masses")
print(f"conductance step / elastic conductance = {fraction:.3f}")
print(f"modulation = {mod_rms:.1f} mV rms = {mod_amp:.2f} mV amplitude")


def measured(offset, kt, band_width, amplitude):
    """Second-harmonic signal, scaled to I'', averaged over a Gaussian band."""
    sigma = band_width / np.sqrt(8 * np.log(2))
    shifts = np.linspace(-4, 4, 81) * sigma if sigma > 0 else np.array([0.0])
    weights = np.exp(-np.linspace(-4, 4, len(shifts))**2 / 2) if sigma > 0 else np.ones(1)
    weights = weights / weights.sum()
    theta = (np.arange(64) + 0.5) * 2 * np.pi / 64
    total = np.zeros_like(offset)
    for shift, weight in zip(shifts, weights):
        if amplitude == 0:
            total += weight * chi((offset - shift) / kt) / kt
        else:
            u = offset[:, None] - shift + amplitude * np.cos(theta)
            harmonic = 2 * np.mean(kt * phase_space(u / kt) * np.cos(2 * theta), axis=1)
            total += weight * 4 * harmonic / amplitude**2
    return total


for temperature in (4.2, 77.0, 300.0):
    kt = k_mev * temperature
    reach = 5 * kt + 25
    offset = np.linspace(-reach, reach, 1201)
    pure = full_width(offset, measured(offset, kt, 0, 0))[1]
    assert abs(pure / (width_factor * kt) - 1) < 2e-3   # sampling of the line
    # a weak modulation must return the thermal width
    weak = full_width(offset, measured(offset, kt, 0, 0.3 * kt))[1]
    assert abs(weak / pure - 1) < 0.01
    with_band = full_width(offset, measured(offset, kt, band, 0))[1]
    with_mod = full_width(offset, measured(offset, kt, 0, mod_amp))[1]
    with_both = full_width(offset, measured(offset, kt, band, mod_amp))[1]
    mirror = float(chi(2 * mode / kt) / chi(0))
    near = neighbour_strength * float(chi((mode - neighbour) / kt) / chi(0))
    print(f"T = {temperature:.1f} K: kT = {kt:.3f} meV")
    print(f"  thermal width = {width_factor * kt:.2f} mV")
    print(f"  width with band = {with_band:.2f} mV")
    print(f"  width with modulation = {with_mod:.2f} mV")
    print(f"  width with band and modulation = {with_both:.2f} mV")
    print(f"  mirror line / peak = {mirror:.1e}")
    print(f"  neighbour thermal tail / peak (constant transmission) = {near:.1e}")
print(f"neighbour: {neighbour:.0f} meV, {neighbour_strength:.0f} times stronger")

# ---------- energy dependence of the barrier at 77 K ----------
kt = k_mev * 77.0
prefactor = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
alpha = prefactor * thickness / np.sqrt(barrier)          # per eV
depth = (np.arange(200) + 0.5) / 200 - 0.5


def wkb_exponent(e_mid, volts):
    """Tilted barrier; energy measured from the mean of both Fermi levels."""
    e_mid = np.atleast_1d(e_mid)[:, None]
    return 2 * prefactor * thickness * np.mean(np.sqrt(barrier - e_mid + volts * depth), axis=1)


volts = mode / 1e3
alpha_wkb = -(wkb_exponent(1e-3, volts) - wkb_exponent(-1e-3, volts))[0] / 2e-3
assert abs(alpha_wkb / alpha - 1) < 0.01


def elastic_current(v):
    return v * np.mean(np.exp(wkb_exponent(0.0, 0.0) - wkb_exponent(v * depth, v)))


dv = 0.005
background_wkb = (elastic_current(volts + dv) - 2 * elastic_current(volts)
                  + elastic_current(volts - dv)) / dv**2
background = alpha / 2 * np.sinh(alpha * volts / 2)
# the closed form keeps only the first order of the exponent in energy
assert abs(background / background_wkb - 1) < 0.15

u_grid = np.arange(-10, 10.01, 0.05)
y = np.arange(-60, 60.01, 0.05)
weighted = np.array([0.05 * np.sum(expit(u/2 - y) * expit(u/2 + y)
                     * np.exp(alpha * kt / 1e3 * y)) for u in u_grid])
line = (weighted[2:] - 2 * weighted[1:-1] + weighted[:-2]) / 0.05**2
width_barrier = full_width(u_grid[1:-1], line)[1]
print(f"barrier slope alpha = {alpha:.3f} per eV")
print(f"alpha kT at 77 K = {alpha * kt / 1e3:.4f}")
print(f"width change from barrier slope with linearised exponent = {100*(width_barrier/width_factor-1):.2f} %")

# ---------- elastic background at 77 K: sharp mode, no modulation or neighbour ----------
peak = fraction / (6 * kt / 1e3)
offset = np.linspace(-50, 50, 4001)
slope_part = alpha / 2 * np.sinh(alpha * (mode + offset) / 2e3)
signal = fraction * chi(offset / kt) / (kt / 1e3) + slope_part
window = np.abs(offset) <= 15
shift = offset[window][np.argmax(signal[window])]
assert abs(shift) < 14
straight = signal[0] + (signal[-1] - signal[0]) * (offset + 50) / 100
position, width_flat = full_width(offset, signal - straight)
print(f"peak height without band or modulation / elastic conductance = {peak:.3f} per V")
print(f"elastic background (one-dimensional WKB) / elastic conductance = {background_wkb:.3f} per V")
print(f"peak shift on the background with linearised exponent = {shift:.2f} mV")
print(f"after straight-line subtraction: shift of highest sample = {position:.2f} mV")
print(f"  width = {width_flat:.2f} mV")
field = volts / thickness * 10
print(f"oxide field at the peak = {field:.2f} MV/cm")
print(f"field / rough breakdown field = {field / breakdown:.3f}")

# ---------- soft mode: the isolated-line result fails ----------
soft, kt = 40.0, k_mev * 300.0
v = np.linspace(0, 400, 8001)
top, soft_width = full_width(v, chi((v - soft) / kt) - chi((v + soft) / kt))
print(f"soft mode {soft:.0f} meV at 300 K: peak at {top:.1f} mV")
print(f"  width = {soft_width:.1f} mV = {soft_width / kt:.2f} kT/e")
assert top > soft and abs(soft_width / kt - width_factor) > 0.1
print("no test failed")
```

Output:

```
peak height chi(0) = 0.16667
area of chi = 1.00000
variance of chi = 6.5797
half-height root s = 1.35979
full width factor = 5.4392 kT/e
width of one thermal edge = 3.5255 kT/e
mode energy = 270 meV; band width = 10 meV
oxide thickness = 2.0 nm; barrier = 3.2 eV
tunnelling mass = 0.5 electron masses
conductance step / elastic conductance = 0.010
modulation = 5.0 mV rms = 7.07 mV amplitude
T = 4.2 K: kT = 0.362 meV
  thermal width = 1.97 mV
  width with band = 10.23 mV
  width with modulation = 8.66 mV
  width with band and modulation = 12.50 mV
  mirror line / peak = 0.0e+00
  neighbour thermal tail / peak (constant transmission) = 1.9e-134
T = 77.0 K: kT = 6.635 meV
  thermal width = 36.09 mV
  width with band = 37.70 mV
  width with modulation = 36.86 mV
  width with band and modulation = 38.41 mV
  mirror line / peak = 2.2e-33
  neighbour thermal tail / peak (constant transmission) = 2.7e-05
T = 300.0 K: kT = 25.852 meV
  thermal width = 140.61 mV
  width with band = 141.04 mV
  width with modulation = 140.81 mV
  width with band and modulation = 141.24 mV
  mirror line / peak = 9.6e-08
  neighbour thermal tail / peak (constant transmission) = 1.8e+00
neighbour: 155 meV, 10 times stronger
barrier slope alpha = 4.050 per eV
alpha kT at 77 K = 0.0269
width change from barrier slope with linearised exponent = 0.19 %
peak height without band or modulation / elastic conductance = 0.251 per V
elastic background (one-dimensional WKB) / elastic conductance = 1.273 per V
peak shift on the background with linearised exponent = 4.38 mV
after straight-line subtraction: shift of highest sample = 0.00 mV
  width = 35.11 mV
oxide field at the peak = 1.35 MV/cm
field / rough breakdown field = 0.135
soft mode 40 meV at 300 K: peak at 62.1 mV
  width = 103.8 mV = 4.01 kT/e
no test failed
```
